# The unstrained direction in X-ray stress measurement of an isotropic film: a numerical check

```python
"""Lattice strain of an isotropic film under equal in-plane stress.

Result under test: (d-d0)/d0 = (sigma/E)*((1+nu)*s - 2*nu), s = sin^2(psi),
to first order in strain, so the unstrained spacing d0 is met at
s0 = 2*nu/(1+nu).
  d      spacing of planes whose normal is tilted by psi from the film normal
  sigma  in-plane stress (GPa, tension positive); E modulus (GPa)
  nu     Poisson ratio;  e_p, e_z  in-plane and out-of-plane strain
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.optimize import brentq

# ---------- elasticity and lattice tools ----------

def cubic_stiffness(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def isotropic_stiffness(E, nu, zener=1.0):
    """Isotropic for zener = 1; otherwise only the shear constant changes."""
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    return cubic_stiffness(lam + 2 * mu, lam, zener * mu)


def strain_from_stress(C, T):
    e = np.linalg.solve(C, [T[0, 0], T[1, 1], T[2, 2],
                            T[1, 2], T[0, 2], T[0, 1]])
    return np.array([[e[0], e[5] / 2, e[4] / 2],
                     [e[5] / 2, e[1], e[3] / 2],
                     [e[4] / 2, e[3] / 2, e[2]]])


def direction(s, phi=0.0):
    r = np.sqrt(s)
    return np.array([r * np.cos(phi), r * np.sin(phi), np.sqrt(1 - s)])


def frame(u):
    """Right-handed orthonormal columns, the last one along u."""
    u = np.asarray(u, float) / np.linalg.norm(u)
    a = np.cross(np.eye(3)[np.argmin(abs(u))], u)
    a /= np.linalg.norm(a)
    return np.column_stack([a, np.cross(u, a), u])


def grain_rotation(hkl, target, spin):
    """Turns the crystal so that its hkl normal lies along target."""
    c, q = np.cos(spin), np.sin(spin)
    turn = np.array([[c, -q, 0], [q, c, 0], [0, 0, 1]])
    return frame(target) @ turn @ frame(hkl).T


def lattice_spacing(hkl, s, phi, spin, F, a0):
    """Spacing of a really deformed cubic lattice, from its reciprocal vector."""
    n = direction(s, phi)
    cell = a0 * grain_rotation(hkl, F.T @ n, spin)
    g = np.linalg.inv(F @ cell).T @ np.array(hkl, float)
    assert np.linalg.norm(np.cross(g, n)) < 1e-10 * np.linalg.norm(g)
    return 1 / np.linalg.norm(g)


def averaged_grain_strain(hkl, s, C, T):
    """Mean strain along hkl of grains under the same stress, all spins."""
    n, h = direction(s), np.array(hkl) / np.linalg.norm(hkl)
    values = []
    for spin in 2 * np.pi * np.arange(12) / 12:
        R = grain_rotation(hkl, n, spin)
        values.append(h @ strain_from_stress(C, R.T @ T @ R) @ h)
    return np.mean(values)


def fit_film(s, d, E, nu):
    slope, d_normal = np.polyfit(s, d, 1)
    d_free = d_normal + slope * 2 * nu / (1 + nu)
    return d_free, E * slope / ((1 + nu) * d_free), d_normal, slope


# ---------- inputs: rough typical values for sputtered tungsten ----------
E, nu, sigma = 410.0, 0.28, -1.5
a0, wavelength, hkl = 0.3165, 0.15406, (3, 2, 1)
thickness_um, absorption_length_um = 0.5, 3.0
expansion_per_K = 4.5e-6
d0 = a0 / np.linalg.norm(hkl)
s0 = 2 * nu / (1 + nu)
stress = np.diag([sigma, sigma, 0.0])
C = isotropic_stiffness(E, nu)
strain = strain_from_stress(C, stress)
e_p, e_z = strain[0, 0], strain[2, 2]
F = np.eye(3) + strain

# ---------- symbolic solution of Hooke's law ----------
Es, ns, ts, ss = sp.symbols("E nu sigma s", positive=True)
ex, ey, ez = sp.symbols("ex ey ez")
lam_s = Es * ns / ((1 + ns) * (1 - 2 * ns))
mu_s = Es / (2 * (1 + ns))
tr = ex + ey + ez
sol = sp.solve([lam_s * tr + 2 * mu_s * ex - ts,
                lam_s * tr + 2 * mu_s * ey - ts,
                lam_s * tr + 2 * mu_s * ez], [ex, ey, ez], dict=True)[0]
projected = sol[ex] * ss + sol[ez] * (1 - ss)
line = ts / Es * ((1 + ns) * ss - 2 * ns)
assert sp.simplify(projected - line) == 0
zeros = sp.solve(sp.simplify(projected), ss)
assert len(zeros) == 1
assert sp.simplify(zeros[0] - 2 * ns / (1 + ns)) == 0

# ---------- free surface: energy minimum at fixed in-plane strain ----------

def energy(z):
    v = np.array([1.0, 1.0, z, 0, 0, 0])
    return 0.5 * v @ C @ v


low, mid, high = energy(-1.0), energy(0.0), energy(1.0)
z_minimum = (low - high) / (2 * (low + high - 2 * mid))
assert abs(z_minimum + 2 * nu / (1 - nu)) < 1e-10
assert abs(e_z / e_p - z_minimum) < 1e-10

# ---------- deformed lattices against the line and its curvature ----------
rng = np.random.default_rng(4)
for planes in [(3, 2, 1), (2, 1, 1), (2, 0, 0)]:
    for s in np.linspace(0, 0.95, 8):
        phi, spin = rng.uniform(0, 2 * np.pi, 2)
        ratio = (lattice_spacing(planes, s, phi, spin, F, a0)
                 * np.linalg.norm(planes) / a0)
        linear = sigma / E * ((1 + nu) * s - 2 * nu)
        bend = (e_p - e_z) ** 2 * s * (1 - s) / 2
        assert abs(ratio - 1 - linear - bend) < 2e-8   # third order in strain
        square = (1 + e_p) ** 2 * s + (1 + e_z) ** 2 * (1 - s)
        assert abs(ratio ** 2 - square) < 1e-11


def lattice_zero(nu_try, sigma_try):
    T = np.diag([sigma_try, sigma_try, 0.0])
    e = strain_from_stress(isotropic_stiffness(E, nu_try), T)
    G = np.eye(3) + e
    root = brentq(lambda s: lattice_spacing(hkl, s, 0.3, 0.7, G, a0) / d0 - 1,
                  0.0, 0.99, xtol=1e-13)
    return root, e[0, 0]


for nu_try in (0.1, 0.28, 0.45):
    for sigma_try in (-1.5, 1.5):
        root, ep_try = lattice_zero(nu_try, sigma_try)
        expected = 2 * nu_try / (1 + nu_try) * (1 - ep_try / 2)
        assert abs(root - expected) < 1e-5             # second order in strain
finite_zero = lattice_zero(nu, sigma)[0]

# negative Poisson ratio: no unstrained direction
F_aux = np.eye(3) + strain_from_stress(isotropic_stiffness(E, -0.2), stress)
aux = [lattice_spacing(hkl, s, 0, 0, F_aux, a0) / d0 - 1
       for s in np.linspace(0, 1, 21)]
assert max(aux) < 0

# ---------- synthetic measurement ----------
s_grid = np.linspace(0, 0.6, 7)
d_true = np.array([lattice_spacing(hkl, s, 0.2, 0.5, F, a0) for s in s_grid])
two_theta = 2 * np.degrees(np.arcsin(wavelength / (2 * d_true)))
readings = np.round(two_theta, 2)


def spacing_from_angle(angle):
    return wavelength / (2 * np.sin(np.radians(angle / 2)))


clean = fit_film(s_grid, d_true, E, nu)
fit = fit_film(s_grid, spacing_from_angle(readings), E, nu)
assert abs(clean[0] / d0 - 1) < 3e-6 and abs(clean[1] / sigma - 1) < 2e-3
# rounding by up to 0.005 degree allows about 2e-5 in d and 2% in slope
assert abs(fit[0] / d0 - 1) < 3e-5 and abs(fit[1] / sigma - 1) < 0.025

# the same 0.1% error in the assumed d0, used in two ways
d_wrong = 1.001 * d0
single_stress = -E / (2 * nu) * (d_true[0] / d_wrong - 1)
slope_stress = E * clean[3] / ((1 + nu) * d_wrong)
assert abs(single_stress - sigma) > 100 * abs(slope_stress - sigma)

# ---------- sizes of neglected effects ----------
nu_shift = fit_film(s_grid, d_true, E, nu + 0.02)
offset = fit_film(s_grid, spacing_from_angle(two_theta + 0.02), E, nu)

uneven = strain_from_stress(C, np.diag([1.05 * sigma, 0.95 * sigma, 0.0]))
n_x, n_y = direction(s0, 0.0), direction(s0, np.pi / 2)
uneven_x, uneven_y = n_x @ uneven @ n_x, n_y @ uneven @ n_y
assert abs(uneven_x - nu * 0.10 * sigma / E) < 1e-12
assert abs(uneven_x + uneven_y) < 1e-12

C_w = isotropic_stiffness(E, nu, zener=1.01)
aniso_error = averaged_grain_strain(hkl, s0, C_w, stress)
C_h = isotropic_stiffness(E, nu, zener=1.5)
hyp_zero = {}
for planes in [(2, 0, 0), (3, 2, 1), (2, 2, 2)]:
    y = [averaged_grain_strain(planes, s, C_h, stress) for s in (0, 0.3, 0.6)]
    assert abs(y[0] - 2 * y[1] + y[2]) < 1e-12         # still a straight line
    hyp_zero[planes] = 0.6 * y[0] / (y[0] - y[2])
assert hyp_zero[(2, 0, 0)] - hyp_zero[(2, 2, 2)] > 0.05

# stress 20% above the mean at the surface, 20% below it at the substrate
depth = (np.arange(400) + 0.5) / 400 * thickness_um
local_factor = 1 + 0.2 * (1 - 2 * depth / thickness_um)
sin_theta = wavelength / (2 * d0)


def graded_strain(s):
    path = 2 * depth / (sin_theta * np.sqrt(1 - s))
    w = np.exp(-path / absorption_length_um)
    n = direction(s)
    return (n @ strain @ n) * np.sum(w * local_factor) / np.sum(w)


graded = np.array([d0 * (1 + graded_strain(s)) for s in s_grid])
graded_fit = fit_film(s_grid, graded, E, nu)
assert abs(brentq(graded_strain, 0, 0.9, xtol=1e-13) - s0) < 1e-10
assert abs(graded_fit[0] / d0 - 1) > 1e-8              # the fitted line misses

# ---------- printed numbers ----------
print(f"Modulus E = {E:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"Imposed stress = {sigma:.2f} GPa")
print(f"Cell edge = {a0:.4f} nm; wavelength = {wavelength:.5f} nm")
print(f"Unstrained 321 spacing d0 = {d0:.6f} nm")
print(f"In-plane strain e_p = {e_p:.4e}")
print(f"Out-of-plane strain e_z = {e_z:.4e}")
print(f"Strain slope e_p - e_z = {e_p - e_z:.4e}")
print(f"Unstrained direction s0 = {s0:.4f}")
print(f"Unstrained tilt psi0 = {np.degrees(np.arcsin(np.sqrt(s0))):.2f} deg")
print("sin^2(psi) | psi (deg) | true d (nm) | 2theta read (deg)")
for s, d, angle in zip(s_grid, d_true, readings):
    psi = np.degrees(np.arcsin(np.sqrt(s)))
    print(f"{s:.1f} | {psi:.2f} | {d:.6f} | {angle:.2f}")
print(f"Fit to readings: intercept d_n = {fit[2]:.6f} nm")
print(f"Fit to readings: slope m = {fit[3]:.4e} nm")
print(f"Fit to readings: d0 = {fit[0]:.6f} nm")
print(f"Fit to readings: cell edge = {fit[0]*np.linalg.norm(hkl):.5f} nm")
print(f"Fit to readings: stress = {fit[1]:.3f} GPa")
print(f"Fit to readings: relative d0 error = {fit[0]/d0-1:.1e}")
print(f"Assumed d0 0.1% high, psi=0 only: stress = {single_stress:.3f} GPa")
print(f"Assumed d0 0.1% high, slope used: stress = {slope_stress:.3f} GPa")
print("Neglected effects (relative d0 error; stress where given):")
print(f"Finite strain: {clean[0]/d0-1:.1e}; stress {clean[1]:.4f} GPa")
print(f"Finite strain: zero moves to s = {finite_zero:.5f}")
print(f"nu taken 0.02 high: {nu_shift[0]/clean[0]-1:.1e}; "
      f"stress {nu_shift[1]:.3f} GPa")
print(f"Zener ratio 1.01, reflection 321: {aniso_error:.1e}")
print(f"Stresses +5% and -5%, first axis only: {uneven_x:.1e}")
print(f"Film thickness = {thickness_um:.1f} um; "
      f"absorption length = {absorption_length_um:.1f} um")
print(f"Stress gradient +20% to -20%: {graded_fit[0]/d0-1:.1e}; "
      f"stress {graded_fit[1]:.3f} GPa")
print(f"2theta offset +0.02 deg: {offset[0]/clean[0]-1:.1e}; "
      f"stress {offset[1]:.3f} GPa")
print(f"Expansion coefficient = {expansion_per_K:.1e} per K")
print(f"Temperature 5 K higher: {5*expansion_per_K:.1e}")
print("Hypothetical film, Zener ratio 1.5, uniform stress in grains:")
for planes, zero in hyp_zero.items():
    name = "".join(str(i) for i in planes)
    print(f"zero of reflection {name}: s = {zero:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Modulus E = 410 GPa; Poisson ratio = 0.28
Imposed stress = -1.50 GPa
Cell edge = 0.3165 nm; wavelength = 0.15406 nm
Unstrained 321 spacing d0 = 0.084588 nm
In-plane strain e_p = -2.6341e-03
Out-of-plane strain e_z = 2.0488e-03
Strain slope e_p - e_z = -4.6829e-03
Unstrained direction s0 = 0.4375
Unstrained tilt psi0 = 41.41 deg
sin^2(psi) | psi (deg) | true d (nm) | 2theta read (deg)
0.0 | 0.00 | 0.084761 | 130.68
0.1 | 18.43 | 0.084722 | 130.79
0.2 | 26.57 | 0.084682 | 130.91
0.3 | 33.21 | 0.084643 | 131.03
0.4 | 39.23 | 0.084603 | 131.14
0.5 | 45.00 | 0.084564 | 131.26
0.6 | 50.77 | 0.084524 | 131.38
Fit to readings: intercept d_n = 0.084761 nm
Fit to readings: slope m = -3.9287e-04 nm
Fit to readings: d0 = 0.084589 nm
Fit to readings: cell edge = 0.31650 nm
Fit to readings: stress = -1.488 GPa
Fit to readings: relative d0 error = 1.0e-05
Assumed d0 0.1% high, psi=0 only: stress = -0.767 GPa
Assumed d0 0.1% high, slope used: stress = -1.497 GPa
Neglected effects (relative d0 error; stress where given):
Finite strain: 2.5e-06; stress -1.4986 GPa
Finite strain: zero moves to s = 0.43808
nu taken 0.02 high: -1.1e-04; stress -1.476 GPa
Zener ratio 1.01, reflection 321: -8.0e-06
Stresses +5% and -5%, first axis only: -1.0e-04
Film thickness = 0.5 um; absorption length = 3.0 um
Stress gradient +20% to -20%: -1.4e-06; stress -1.521 GPa
2theta offset +0.02 deg: -7.9e-05; stress -1.498 GPa
Expansion coefficient = 4.5e-06 per K
Temperature 5 K higher: 2.3e-05
Hypothetical film, Zener ratio 1.5, uniform stress in grains:
zero of reflection 200: s = 0.4375
zero of reflection 321: s = 0.3611
zero of reflection 222: s = 0.3229
ALL CHECKS PASSED
```
